\section*{The Drude Weight of a Band and Its Free-Carrier Index Change}

\section{Result and conventions}

For independent electrons in a clean crystal, the Drude weight is
\begin{equation}
D_{ab}=\pi g_s\sum_n\int_{\rm BZ}\frac{d^dk}{(2\pi)^d}\,
f_n(\mathbf k)\,\frac{\partial^2\varepsilon_n}{\partial k_a\partial k_b}.
\label{result}
\end{equation}
The second derivative is the inverse mass tensor of band $n$, $f_n$ is the equilibrium occupation of one spin state, and $g_s=2$ counts spin. An isolated band with $f_n=1$ throughout the Brillouin zone contributes zero.

The algebra uses atomic units, $\hbar=m_e=e=1$, with electron charge $-1$. The weight is defined by
\begin{equation}
{\rm Re}\,\sigma_{ab}(\omega)=D_{ab}\,\delta(\omega)+\hbox{regular part}.
\end{equation}
The field is uniform, so its wavevector is set to zero before its frequency. Interactions between electrons are left out, and scattering enters only when the size of its effect is estimated.

\section{One band in one dimension}

Describe the field by a uniform vector potential $A(t)$, with $E=-dA/dt$. For charge $-1$ the momentum $p$ becomes $p+A$, so the Bloch Hamiltonian $H(k)$ becomes $H(k+A)$. A uniform $A$ keeps the lattice periodicity, so the label $k$ is conserved. If $A$ changes slowly compared with the gap to other bands, an electron stays in its band and has velocity $\varepsilon'(k+A)$. Its occupation remains $f(k)$, the value before the field was applied. The current is therefore
\begin{align}
j&=-g_s\int_{\rm BZ}\frac{dk}{2\pi}f(k)\varepsilon'(k+A)\nonumber\\
&=-g_s\int_{\rm BZ}\frac{dk}{2\pi}f(k)
\left[\varepsilon'(k)+A\,\varepsilon''(k)\right]+O(A^2).
\end{align}
In equilibrium $f$ depends on $k$ through $\varepsilon$. The first term is then the integral of $dF(\varepsilon(k))/dk$, where $F'(\varepsilon)=f(\varepsilon)$, and vanishes by periodicity. What remains is
\begin{equation}
j=-KA,\qquad K=g_s\int_{\rm BZ}\frac{dk}{2\pi}f\varepsilon''.
\label{slow}
\end{equation}
Since $dj/dt=KE$, a constant field accelerates the current at a rate set by $K$.

For time dependence $e^{-i\omega t}$, $E=i\omega A$, so $A=E/(i\omega)$. Switching the field on from the distant past replaces $\omega$ by $\omega+i0$:
\begin{equation}
\sigma=\frac{iK}{\omega+i0}
=K\left[\pi\delta(\omega)+i\,\mathcal P\frac1\omega\right].
\label{pole}
\end{equation}
Here $1/(\omega+i0)=\mathcal P(1/\omega)-i\pi\delta(\omega)$ was used. Hence $D=\pi K$.

\subsection{Limits: a cosine band}

Take $\varepsilon=-2t\cos ka$ at zero temperature, filled for $|k|<k_F$. Then $\varepsilon''=2ta^2\cos ka$ and
\begin{equation}
K=\frac{2}{2\pi}\int_{-k_F}^{k_F}2ta^2\cos ka\,dk
=\frac{4ta}{\pi}\sin k_Fa .
\end{equation}
At low filling, $\sin k_Fa\approx k_Fa$. The density is $N=2k_F/\pi$, so $K\approx N(2ta^2)=N/m^*$, the free-carrier result with the band-edge mass. At $k_Fa=\pi$ the band is full and $K=0$. Electrons in the upper part of the band have negative inverse mass and cancel those in the lower part.

\subsection{Limit: a vanishing gap}

Free electrons that fill $|k|<G/2$, with $G=2\pi/a$, have $D=\pi N$. To see how this fits with the zero for a full band, add a weak potential that couples plane waves differing by $G$ with strength $U$. At $k=G/2+q$ the two coupled energies are $\frac12(q\pm G/2)^2$. Their mean is $G^2/8+q^2/2$ and half their difference is $Gq/2$, so the lower band is
\begin{equation}
\varepsilon=\frac{G^2}{8}+\frac{q^2}{2}-\sqrt{U^2+(Gq/2)^2}.
\end{equation}
Differentiating twice gives
\begin{equation}
\varepsilon''=1-\frac{G^2}{4}\frac{U^2}{[U^2+(Gq/2)^2]^{3/2}}.
\end{equation}
For small $U$ the second term is a narrow dip at the zone edge. With $s=Gq/2$, its area is
\begin{equation}
-\frac{G}{2}U^2\int_{-\infty}^{\infty}\frac{ds}{(U^2+s^2)^{3/2}}
=-\frac G2U^2\,\frac{2}{U^2}=-G .
\end{equation}
This cancels the area $+G$ of the constant term over the zone. The full band thus has zero weight for any small nonzero $U$. Its response at finite frequency stays near zero only while $\omega$ is small compared with the gap $2|U|$. If $U\to0$ first, electrons cross the closed gap, the slow-response argument fails, and the free-electron weight returns.

\subsection{Test by propagation in time}

The slow-response formula was tested on a chain with cell length $5.29$~\AA, plane-wave coupling $1.09$~eV and thermal energy $0.272$~eV. The chemical potential lay midway between the band extrema, which gave a mean occupation of $0.523$. The Schr\"odinger equation was integrated while $A$ rose smoothly to $0.002$ atomic units over $600$ atomic units of time. The final velocity, weighted by $f$, averaged over the zone and divided by $A$, was $0.1285\,m_e^{-1}$. The average of $f\varepsilon''$, with $\varepsilon''$ taken from energy differences, was also $0.1285\,m_e^{-1}$.

With every state of the band occupied, the same propagation gave $6\times10^{-5}\,m_e^{-1}$. The inverse mass itself ranged from $-1.60$ to $0.74\,m_e^{-1}$ on the 48-point mesh (it reaches $-1.61$ at the zone edge), so the zero comes from cancellation across the zone.

\section{Several bands and three dimensions}

The general derivation starts from the response at finite frequency and does not assume that electrons stay in one band. Write $H_a=\partial H/\partial k_a$ and $H_{ab}=\partial^2H/\partial k_a\partial k_b$. To first order in $\mathbf A$, with repeated Cartesian indices summed,
\begin{align}
H(\mathbf k+\mathbf A)&=H+A_bH_b,\\
\frac{\partial H(\mathbf k+\mathbf A)}{\partial k_a}&=H_a+A_bH_{ab}.
\end{align}
The second line is the velocity operator.

Consider an electron initially in state $n$, and let $\Delta_{mn}=\varepsilon_m-\varepsilon_n$. After removal of the phase $e^{-i\varepsilon_nt}$, the amplitude in state $m\neq n$ obeys
\begin{equation}
i\dot c_m=\Delta_{mn}c_m+(H_b)_{mn}A_b(t).
\end{equation}
For $A_b(t)=A_be^{-i\omega t}+{\rm c.c.}$, the parts of $c_m$ varying as $e^{-i\omega t}$ and $e^{i\omega t}$ are
\begin{equation}
c_m^{(+)}=-\frac{(H_b)_{mn}A_b}{\Delta_{mn}-\omega},\qquad
c_m^{(-)}=-\frac{(H_b)_{mn}A_b^*}{\Delta_{mn}+\omega}.
\end{equation}
The change in $\langle H_a\rangle$ is $\sum_m[(H_a)_{nm}c_m+c_m^*(H_a)_{mn}]$. Its $e^{-i\omega t}$ part takes $c_m^{(+)}$ from the first term and the conjugate of $c_m^{(-)}$ from the second. Adding $A_b\langle H_{ab}\rangle$, the velocity response of state $n$ is $M^n_{ab}(\omega)A_b$, with
\begin{align}
M^n_{ab}(\omega)=\langle H_{ab}\rangle_n-\sum_{m\ne n}\bigg[
&\frac{(H_a)_{nm}(H_b)_{mn}}{\Delta_{mn}-\omega}\nonumber\\
&+\frac{(H_b)_{nm}(H_a)_{mn}}{\Delta_{mn}+\omega}\bigg].
\label{dynamic}
\end{align}
The current is $j_a=-K_{ab}A_b$, where
\begin{equation}
K_{ab}(\omega)=g_s\sum_n\int_{\rm BZ}\frac{d^dk}{(2\pi)^d}f_nM^n_{ab}(\omega).
\end{equation}
Exchanging $n$ and $m$ reverses $\Delta_{mn}$ and turns the bracket into minus itself. Transitions between equally occupied states therefore cancel in the sum, as the exclusion principle requires.

\subsection{The low-frequency limit}

Let $P=(H_a)_{nm}(H_b)_{mn}$. Since $H_a$ and $H_b$ are Hermitian, the other numerator is $P^*$. Over a common denominator the bracket is
\begin{equation}
\frac{2\Delta_{mn}\,{\rm Re}P+2i\omega\,{\rm Im}P}{\Delta_{mn}^2-\omega^2}.
\label{bracket}
\end{equation}
At $\omega=0$ this leaves
\begin{equation}
M^n_{ab}(0)=\langle H_{ab}\rangle_n-
2\sum_{m\ne n}\frac{{\rm Re}[(H_a)_{nm}(H_b)_{mn}]}{\Delta_{mn}}.
\label{mass}
\end{equation}
To identify it, expand the band energy for a small shift $\boldsymbol\kappa$ by second-order perturbation theory:
\begin{align}
\varepsilon_n(\mathbf k+\boldsymbol\kappa)={}&\varepsilon_n
+\kappa_a\langle H_a\rangle_n+\tfrac12\kappa_a\kappa_b\langle H_{ab}\rangle_n\nonumber\\
&-\sum_{m\ne n}\frac{|\kappa_a(H_a)_{mn}|^2}{\Delta_{mn}}.
\end{align}
The squared modulus equals $\kappa_a\kappa_b{\rm Re}[(H_a)_{nm}(H_b)_{mn}]$. Two derivatives with respect to $\boldsymbol\kappa$ supply the factor 2 and reproduce (\ref{mass}). Thus $M^n_{ab}(0)=\partial_a\partial_b\varepsilon_n$.

As in (\ref{pole}), $\sigma_{ab}=iK_{ab}(\omega)/(\omega+i0)$. The symmetric real tensor $K_{ab}(0)$ gives the peak $\pi K_{ab}(0)\delta(\omega)$. The ${\rm Im}P$ term in (\ref{bracket}) is antisymmetric in $a,b$ and proportional to $\omega$. Division by $\omega$ leaves a finite Hall-type response without a delta peak. Equation (\ref{result}) follows.

For a local potential, $H=\frac12(\mathbf p+\mathbf k)^2+V$. Then $H_{ab}=\delta_{ab}$, and the off-diagonal elements of $H_a$ are those of $p_a$. The first term in (\ref{mass}) is the free-electron response, and the interband sum corrects it for the lattice.

\subsection{Filled bands, Fermi surface and holes}

Let $v_b=\partial_b\varepsilon_n$. The product rule gives
\begin{equation}
\partial_a(f_nv_b)=f_n\,\partial_a\partial_b\varepsilon_n
+\frac{\partial f_n}{\partial\varepsilon_n}v_av_b .
\end{equation}
Integrate over a primitive cell of reciprocal space. Opposite faces carry equal $f_nv_b$ and opposite outward normals, so the left side integrates to zero. Hence
\begin{equation}
\int_{\rm BZ} f_n\,\partial_a\partial_b\varepsilon_n\,d^dk
=\int_{\rm BZ}\left(-\frac{\partial f_n}{\partial\varepsilon_n}\right)v_av_b\,d^dk .
\label{surface}
\end{equation}
At low temperature the right side is confined to the Fermi surface. For $f_n=1$ it vanishes, which proves the filled-band statement. Subtracting the filled-band integral from (\ref{result}) gives the hole form for one band,
\begin{equation}
D_{ab}=-\pi g_s\int_{\rm BZ}\frac{d^dk}{(2\pi)^d}(1-f)\,
\partial_a\partial_b\varepsilon .
\end{equation}
Near a band maximum the inverse mass is negative, so holes give a positive weight. In the chain above, the Fermi-surface and hole forms both gave $0.1285\,m_e^{-1}$.

Bands that touch need care, because their velocities can jump. If two bands in three dimensions meet along a line, surround it by a tube of radius $r$. The tube's area is proportional to $r$ and $f_nv_b$ is bounded, so the extra surface term vanishes as $r\to0$. A crossing at a point in one dimension has no such suppression, as the closed-gap limit showed. When filled bands touch one another, the statement applies to their sum, provided that a gap separates the group from the empty bands.

\section{Test on silicon}

Silicon was described by a local empirical pseudopotential, a fitted one-electron model, without spin-orbit coupling. The lattice constant was $5.43$~\AA\ and the form factors were $-2.857$, $0.544$ and $1.088$~eV. At the general point $(0.05,0.03,0.80)$, in units of $2\pi/a$, the tensor (\ref{mass}) for the lowest conduction band agreed with second differences of its energy to $1.3\times10^{-3}\,m_e^{-1}$ in every element.

The four valence bands form a filled group. Their summed inverse mass, averaged over directions, ranged from $-9.9$ to $2.6\,m_e^{-1}$ over a $10^3$ mesh. Its zone average was $0.0105\,m_e^{-1}$, or $0.3\%$ of the free-electron term, which is 4 for four bands. A $4^3$ mesh gave $-0.052$. Raising the plane-wave cutoff from $122.5$ to $190.5$~eV on that mesh moved the average by $-0.010$, so the remainder on the fine mesh is of the size of the cutoff error.

\section{Free carriers at 1550 nm}

Now put $10^{18}$ electrons per cm$^3$ into the conduction band at $300$~K, with all donors taken as ionised. The model places the minima at $0.854$ of the distance from $\Gamma$ to X, with masses $m_l=0.873\,m_e$ and $m_t=0.184\,m_e$. Raising the cutoff to $217.7$~eV changes these by less than $0.001\,m_e$. The six valleys together give an isotropic response, so the relevant quantity is the directional mean. At the band edge,
\begin{equation}
\frac13\left(\frac{2}{0.1843}+\frac1{0.8725}\right)=4.00\,m_e^{-1}.
\end{equation}
Averaging over the Fermi distribution lowers this by $9\%$, to $\langle1/m\rangle=3.64\,m_e^{-1}$: the band is not parabolic over the thermal spread. The right side of (\ref{surface}) gives the same value to $0.1\%$. Going from the coarser valley mesh to the one used moved the mean by $-0.0004\,m_e^{-1}$. With $e$ and $m_e$ restored,
\begin{equation}
D=\frac{\pi e^2N}{m_e}\left\langle\frac{m_e}{m}\right\rangle
=3.22\times10^{15}\ \Omega^{-1}{\rm cm}^{-1}{\rm s}^{-1}.
\end{equation}

The dielectric function is $\epsilon=1+4\pi i\sigma/\omega$ in these units. Away from zero frequency $\sigma=iK/\omega$, so
\begin{equation}
\Delta\epsilon=-\frac{4\pi K}{\omega^2}=-\frac{4D}{\omega^2}
=-\frac{\omega_p^2}{\omega^2},\qquad \Delta n=\frac{\Delta\epsilon}{2n},
\end{equation}
where $\omega_p^2=4\pi K$. The last relation is the first-order change of $n^2=\epsilon$. Here $\hbar\omega_p=0.0709$~eV, the photon energy is $0.800$~eV, and the background index is taken as a rough $3.5$:
\begin{equation}
\Delta n=-\frac{1}{2(3.5)}\left(\frac{0.07086}{0.7999}\right)^2
=-1.12\times10^{-3}.
\end{equation}

\subsection{Where the static weight falls short}

This estimate uses the zero-frequency mass at a frequency that is not small on the scale of the bands. The next conduction band lies $0.526$~eV above the valley minimum, below the photon energy. In (\ref{bracket}) the factor $\Delta_{mn}/(\Delta_{mn}^2-\omega^2)$ is then negative where the static factor $1/\Delta_{mn}$ is positive, so such a transition raises the effective inverse mass instead of lowering it. Symmetry forbids the transition at the minimum itself, so this band contributes only through thermally occupied states off the valley axis. About $6\%$ of the electrons have a gap above the photon energy, and for them the factor keeps its static sign.

Evaluating (\ref{dynamic}) over the thermal distribution with a broadening of $0.05$~eV gives $4.20\,m_e^{-1}$. Of the increase of $0.56$, the next conduction band supplies $0.42$. The other bands supply the rest, which is present already at the valley minimum. Doubling the broadening gives $4.16$, and a finer valley mesh lowers the value $4.20$ by about $0.007$. The broadening is a numerical choice: on a mesh fine enough to resolve the resonance, reducing it to $0.005$~eV raises the value to $4.23$. The index change becomes $-1.29\times10^{-3}$, larger in magnitude by $15\%$ than the static value ($-1.30\times10^{-3}$ and $16\%$ at the smallest broadening). Electrons whose gap to the next band matches the photon energy also absorb, at about $3$~cm$^{-1}$ in this model. The Drude weight remains the correct coefficient of the zero-frequency peak; it is its use at $1550$~nm that needs this correction.

Scattering replaces $\omega+i0$ by $\omega+i/\tau$, so the real part of $\Delta\epsilon$ becomes $-4\pi K/(\omega^2+\tau^{-2})$. A rough mobility of $250$~cm$^2$/Vs corresponds to $\tau=39$~fs and a relative reduction of $4\times10^{-4}$. For a rough guided intensity of $10^7$~W/cm$^2$, the optical field is $0.046$~MV/cm and moves $\mathbf k$ by $0.023$ of the transverse thermal width, which supports linear response. The optical wavevector times the thermal speed is $1.5\times10^{-3}\omega$, which supports the uniform-field limit.

\subsection{Comparison with real silicon devices}

The density is in the range used in doped silicon modulators, and the masses are close to the accepted rough values of $0.9$ and $0.2\,m_e$. The model's indirect gap, $0.815$~eV ($0.820$~eV at the $217.7$~eV cutoff), is well below the real gap of roughly $1.1$~eV, so its interband corrections should be read as estimates. Commonly used fits to measured silicon data give an index change of roughly $-0.9\times10^{-3}$ at this density and wavelength. Both values found here are larger in magnitude, and the finite-frequency correction widens the difference, so neither should replace measured data in device design. At this wavelength the static assumption fails within the model by $15$ to $16\%$, but the measured value lies on the other side of the static one, so this correction does not explain the data. Devices may also run warm: at $400$~K and the same density, the static mean inverse mass falls to $3.51\,m_e^{-1}$ ($3.50$ on a finer mesh), a reduction of $4\%$. The finite-frequency value stays at $4.19\,m_e^{-1}$ on the finer mesh, because the next band then contributes more, so the static drop does not carry over to the index change at $1550$~nm in this model. Devices that also contain holes need the valence-band contribution, which this example omits, as it does phonon-assisted absorption and changes of the bands with doping. The remaining computed values are in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
1D cell length: 5.2918 angstrom
1D potential coupling: 1.0885 eV
1D kT: 0.2721 eV
1D band width: 0.5669 eV
1D mean occupation: 0.5229
1D response from time propagation: 0.12853 1/m_e
1D occupation-weighted inverse mass: 0.12852 1/m_e
1D Fermi-surface form: 0.12852 1/m_e
1D hole form: 0.12852 1/m_e
1D filled band, time propagation: 6.0e-05 1/m_e
1D inverse mass range: -1.595 to 0.744 1/m_e
Si lattice constant: 5.43 angstrom
Si form factors (G^2 = 3, 8, 11): -2.857, 0.544, 1.088 eV
Plane-wave cutoff: 122.5 eV; waves: 116
Model indirect gap: 0.815 eV
Valley position, fraction of Gamma-X: 0.8538
X point above valley minimum: 0.1284 eV
Next conduction band above minimum: 0.526 eV
Longitudinal, transverse mass: 0.8725, 0.1843 m_e
Mass shifts, cutoff raised to 217.7 eV: 7.8e-04, 1.0e-04 m_e
Largest tensor error against differences: 1.3e-03 1/m_e
Filled valence sum, 10^3 mesh: 0.01050 1/m_e (bare term 4)
Filled valence sum, 4^3 mesh: -0.05234 1/m_e
Same 4^3 mesh, cutoff 190.5 eV: -0.06253 1/m_e
Valence sum range over k: -9.927 to 2.614 1/m_e
Electron density: 1.0e+18 cm^-3
Temperature: 300 K; kT: 0.02585 eV
Chemical potential from band edge: -0.0853 eV
Occupation at band edge: 0.0356
Inverse mass at band edge, direction mean: 4.0002 1/m_e
Thermal mean inverse mass: 3.6412 1/m_e
Same from Fermi-surface form: 3.6390 1/m_e
Shift from coarse to fine valley mesh: -0.0004 1/m_e
Drude weight: 3.2235e+15 1/(ohm cm s)
Unscreened plasma energy: 0.07086 eV
Wavelength: 1550 nm; photon: 0.7999 eV
Background index (rough input): 3.5
Index change from static Drude weight: -1.1210e-03
Optical inverse mass, broadening 0.05 eV: 4.2005 1/m_e
Optical inverse mass, broadening 0.10 eV: 4.1574 1/m_e
Part of optical shift from next band: 0.4216 1/m_e
Index change with finite-frequency response: -1.2931e-03
Thermal mean inverse mass at 400 K: 3.5074 1/m_e
Mobility (rough input): 250 cm2/Vs; time: 39.0 fs
Scattering correction 1/(omega tau)^2: 4.4e-04
Guided intensity (rough input): 1.0e+07 W/cm2
Optical field: 0.0464 MV/cm
Field-driven k swing / thermal k width: 0.0232
Optical wavevector * thermal speed / omega: 1.5e-03
\end{verbatim}
